# Normal-incidence intersubband absorption: isotropic bands and tilted silicon valleys

## What symmetry allows

Take a layer confined along $z$ and light travelling along $z$, so that its electric field lies in the plane, say along $x$. At zero in-plane wavevector the subband envelopes depend on $z$ alone. In an isotropic band the mirror $x\to-x$ leaves these envelopes and the Hamiltonian unchanged but reverses the velocity $v_x$. The matrix element of $v_x$ between two subbands therefore vanishes.

An ellipsoidal valley whose long axis is tilted from $z$ towards $x$ lacks this mirror. Its velocity is $\mathbf v=W\mathbf p$, with $W$ the inverse-mass tensor, and between these envelopes the momentum has a $z$ component only. The transition velocity thus points along $W\hat{\mathbf z}$, and its in-plane part, relative to its normal part, is the dimensionless number

$$t_x=\frac{W_{xz}}{W_{zz}} .$$

Symmetry leaves one question open. At an in-plane wavevector $\mathbf k$ with $k_x\neq0$ the mirror is lost even in an isotropic band, because it would reverse $k_x$. That the transition stays forbidden there is a property of the parabolic dispersion and has to be shown.

## Why the isotropic parabolic band is silent

The electron has charge $-e$, so $\mathbf p\to\mathbf p+e\mathbf A$, and the light field is $\boldsymbol{\mathcal E}=-d\mathbf A/dt$. The field is taken as uniform across the layer, which is far thinner than the wavelength. For one mass $m$, confinement energy $V(z)$ and light polarized along $x$,

$$H(t)=\frac{(p_x+eA_x(t))^2}{2m}+\frac{p_y^2}{2m}+h_z,\qquad h_z=\frac{p_z^2}{2m}+V(z).$$

The first two terms contain no $z$ or $p_z$, so they commute with $h_z$ at all times. Hence $h_z$, whose eigenvalues label the subbands, is conserved. An electron that starts in subband 1 stays there for every $V(z)$, every $\mathbf k$ and every field strength. The light shakes the electron in the plane, and this motion is decoupled from the motion along $z$.

## Why the tilted valley responds

For a general valley with constant $W$,

$$H=\tfrac12\,\boldsymbol\pi\cdot W\boldsymbol\pi+V(z),\qquad \boldsymbol\pi=\mathbf p+e\mathbf A .$$

The velocity along $z$ is $v_z=(i/\hbar)[H,z]=W_{zz}\pi_z+W_{xz}\pi_x+W_{yz}\pi_y$. The kinetic momentum obeys

$$\dot\pi_x=-e\mathcal E_x,\qquad \dot\pi_y=-e\mathcal E_y,\qquad \dot\pi_z=-V'(z)-e\mathcal E_z .$$

Differentiate $v_z$, insert these three equations, and divide by $W_{zz}$. With $m_z=1/W_{zz}$ and $\mathbf t=(W_{xz},W_{yz})/W_{zz}$,

$$m_z\dot v_z=-V'(z)-e\left(\mathcal E_z+\mathbf t\cdot\boldsymbol{\mathcal E}_\parallel\right).$$

This is the central result. The motion along $z$ responds to an in-plane field as it would to a normal field of size $\mathbf t\cdot\boldsymbol{\mathcal E}_\parallel$. In a tilted valley, force and acceleration are not parallel: a push along $x$ also accelerates the electron along $z$, where it is confined. For $\mathbf t=0$ the push has no such component.

### The stationary states

With the light off, the Hamiltonian at in-plane wavevector $\mathbf k$ is

$$H_{\mathbf k}=\tfrac12W_{zz}p_z^2+\hbar W_{zz}(\mathbf t\cdot\mathbf k)\,p_z+\tfrac12\hbar^2\mathbf k\cdot W_\parallel\mathbf k+V(z),$$

where $W_\parallel$ is the in-plane block of $W$. Since $\mathbf t\cdot\mathbf k$ is a number, the square can be completed:

$$H_{\mathbf k}=\tfrac12W_{zz}(p_z+\hbar\,\mathbf t\cdot\mathbf k)^2+V(z)+\tfrac12\hbar^2\mathbf k\cdot\left(W_\parallel-W_{zz}\,\mathbf t\,\mathbf t^{T}\right)\mathbf k .$$

Write the envelope as $\psi_{n\mathbf k}=e^{-iz\,\mathbf t\cdot\mathbf k}\varphi_n(z)$. Differentiating the phase gives $p_z\psi_{n\mathbf k}=e^{-iz\,\mathbf t\cdot\mathbf k}(p_z-\hbar\,\mathbf t\cdot\mathbf k)\varphi_n$. The bracket in $H_{\mathbf k}$ therefore acts on $\varphi_n$ as plain $p_z$, and $\varphi_n$ solves the one-dimensional problem with mass $m_z$ and energy $E_n$. The last term of $H_{\mathbf k}$ is the same for all subbands. They are parallel, and the transition energy does not depend on $\mathbf k$.

In $v_x=W_{xx}p_x+W_{xy}p_y+W_{xz}p_z$ the first two terms are numbers at fixed $\mathbf k$ and vanish between orthogonal envelopes. For $n'\neq n$,

$$\langle n'|v_x|n\rangle=W_{xz}\langle\varphi_{n'}|p_z-\hbar\,\mathbf t\cdot\mathbf k|\varphi_n\rangle=W_{xz}\langle\varphi_{n'}|p_z|\varphi_n\rangle .$$

The same steps for $v_z$ give $W_{zz}$ in place of $W_{xz}$, so

$$\langle n'|v_x|n\rangle=t_x\langle n'|v_z|n\rangle .$$

Because $\mathbf v=(i/\hbar)[H,\mathbf r]$, both sides equal $i(E_{n'}-E_n)/\hbar$ times a dipole length. Hence $x_{n'n}=t_x z_{n'n}$.

The phase shows the same mechanism in wavevector space. An in-plane force changes $\mathbf k$. When $k_x$ changes by $\delta$, the new envelope of subband 1 overlaps the old envelope of subband 2 by

$$\langle\psi_{2,k_x}|\psi_{1,k_x+\delta}\rangle=\langle\varphi_2|e^{-izt_x\delta}|\varphi_1\rangle\approx-i\,\delta\,t_xz_{21}.$$

In an isotropic parabolic band the envelope does not depend on $\mathbf k$, and this overlap is zero.

## How large: the tilt of a silicon valley

Let the long axis $\mathbf a$ of the valley make an angle $\theta$ with $z$ and lie in the $xz$ plane. Then $W=1/m_t+(1/m_l-1/m_t)\,\mathbf a\mathbf a^{T}$ with $\mathbf a=(\sin\theta,0,\cos\theta)$, which gives

$$W_{xz}=-\frac{(m_l-m_t)\sin\theta\cos\theta}{m_lm_t},\qquad W_{zz}=\frac{m_l\sin^2\theta+m_t\cos^2\theta}{m_lm_t},$$

$$|t|=\frac{(m_l-m_t)\sin\theta\cos\theta}{m_l\sin^2\theta+m_t\cos^2\theta}.$$

"Tilted" thus means neither parallel nor perpendicular to $z$. With the rough masses $m_l=0.916\,m_e$ and $m_t=0.19\,m_e$, the common surfaces differ as follows.

- **(001):** every valley axis is parallel or perpendicular to $z$. All six valleys are silent.
- **(110):** the four valleys along [100] and [010] have $\theta=45^\circ$, so $|t|=(m_l-m_t)/(m_l+m_t)=0.656$. Their axes project onto $[1\bar10]$, so light polarized along [001] does not excite them. They have $m_z=0.315\,m_e$, against $0.190\,m_e$ for the silent [001] pair. The heavier mass gives the lower level in a given well, so the active valleys fill first.
- **(111):** all six valleys have $\cos^2\theta=1/3$, so $|t|=\sqrt2(m_l-m_t)/(2m_l+m_t)=0.508$ and $m_z=0.258\,m_e$.

Opposite valleys have the same $W$, since it is quadratic in $\mathbf a$. On (111) there are thus three distinct vectors $\mathbf t_v$, of equal length and $120^\circ$ apart. For a unit polarization vector $\mathbf e$ at any angle $\phi$,

$$\tfrac13\sum_v(\mathbf t_v\cdot\mathbf e)^2=\tfrac13|t|^2\sum_{j=0}^{2}\cos^2\!\left(\phi+\tfrac{2\pi j}{3}\right)=\tfrac12|t|^2=0.129 .$$

With equally filled valleys, the absorption strength is then independent of the in-plane polarization. It is about 13% of the strength for a field of the same amplitude along $z$, at fixed linewidth and without collective shifts.

## Worked example: an inversion layer on Si(111)

Consider electrons at the oxide interface of p-type silicon at 77 K, with sheet density $N_s=2\times10^{11}$ cm$^{-2}$ and depletion density $N_d=5.5\times10^{11}$ cm$^{-2}$. An electron feels the field of the depletion charge and of the electrons lying deeper than itself. If $c$ is the fraction lying nearer the interface, the average of $1-c$ over the layer is $\int_0^1(1-c)\,dc=\tfrac12$. With relative permittivity 11.7 the mean field is

$$F=\frac{e(N_d+N_s/2)}{\varepsilon}=\frac{(1.602\times10^{-19})(6.5\times10^{15})}{11.7\times8.854\times10^{-12}}=1.005\times10^{7}\ \text{V/m},$$

or 0.10 MV/cm. The model potential is $V=eFz$ with a hard wall at $z=0$.

**Levels.** With $\ell=(\hbar^2/2m_zeF)^{1/3}=2.448$ nm, the Schrödinger equation becomes Airy's equation in $z/\ell-a_n$. The solution that decays into the silicon is $\mathrm{Ai}(z/\ell-a_n)$. The wall requires $\mathrm{Ai}(-a_n)=0$, so $a_1=2.338$, $a_2=4.088$ and $E_n=eF\ell a_n$. Here $eF\ell=24.6$ meV, and the levels are 57.5 and 100.6 meV. The transition energy is $E_{21}=43.1$ meV, a wavelength of 28.8 µm.

**Dipole.** Let $h$ be the one-dimensional Hamiltonian, and differentiate $h\varphi_n=E_n\varphi_n$ to get $h\varphi_n'=E_n\varphi_n'-eF\varphi_n$. Project this on $\varphi_m$ and integrate the kinetic term by parts. The wall leaves a boundary term because $\varphi_n'(0)\neq0$:

$$(E_n-E_m)\langle\varphi_m|\varphi_n'\rangle-eF\delta_{mn}=-\frac{\hbar^2}{2m_z}\varphi_m'(0)\varphi_n'(0).$$

For $m=n$ this gives $\varphi_n'(0)^2=2m_zeF/\hbar^2$, the same for every level. For $m\ne n$ it then gives $|(E_n-E_m)\langle\varphi_m|\varphi_n'\rangle|=eF$. The commutator $[h,z]=-(\hbar^2/m_z)\partial_z$ gives $(E_m-E_n)z_{mn}=-(\hbar^2/m_z)\langle\varphi_m|\varphi_n'\rangle$. Combining the two, with $\hbar^2/m_z=2eF\ell^3$,

$$|z_{21}|=\frac{\hbar^2eF}{m_zE_{21}^2}=\frac{2\ell}{(a_2-a_1)^2}=\frac{2(2.448)}{(1.750)^2}=1.60\ \text{nm}.$$

The in-plane dipole for a field along $\mathbf t$ is $0.508\times1.60=0.81$ nm.

The Hamiltonian with its cross term was also diagonalized on a grid at $\mathbf k=(0.3,0.2)$ nm$^{-1}$. It gave $|\langle2|v_x|1\rangle|=5.31\times10^4$ m/s, in agreement with $|t|E_{21}z_{21}/\hbar$. An isotropic mass of $0.258\,m_e$ gave $5\times10^{-12}$ m/s, which is rounding error.

**Strong driving.** On resonance the coupling is $e\mathcal E_0|t|z_{21}\cos\omega t$. Keeping its resonant half gives an upper population $\sin^2(\Omega\tau/2)$ after time $\tau$, with $\hbar\Omega=e\mathcal E_0|t|z_{21}$. An amplitude of 2.652 kV/cm gives $\hbar\Omega=0.215$ meV $=E_{21}/200$. Full transfer, $\Omega\tau=\pi$, should then take 100 optical cycles. Propagation with the whole oscillating vector potential in the plane gave upper populations of 0.4997 after 50 cycles and 0.9995 after 100. The isotropic band gave $4\times10^{-29}$. These runs contain no damping, so they test the coupling and do not predict full transfer in a real layer. The 100 cycles last 9.6 ps, whereas a half width of 2 meV, if caused by dephasing, means a coherence time of 0.33 ps. The upper population after 100 cycles would then be only about 0.14.

**Absorption.** For weak light with dipole $x_{21}$ along the field, the golden-rule rate is $(2\pi/\hbar)(e\mathcal E_0x_{21}/2)^2$ times the line shape. A Lorentzian of half width $\Gamma$ has peak value $1/(\pi\Gamma)$, so the peak rate is $e^2\mathcal E_0^2x_{21}^2/(2\hbar\Gamma)$. Multiply by $\hbar\omega$ and by the population difference $\Delta N$ per area, then divide by the intensity $\tfrac12\varepsilon_0cn_r\mathcal E_0^2$ in a medium of index $n_r$. The absorbed fraction at the peak is

$$\mathcal A=\frac{e^2\,\Delta N\,\omega\,z_{21}^2}{\varepsilon_0cn_r\Gamma}\,\frac{|t|^2}{2}.$$

Take a chosen half width of 2 meV, $n_r=3.42$ and $\Delta N\approx N_s$, since 0.15% of the electrons occupy the second subband at 77 K. In SI units,

$$\mathcal A=\frac{(2.57\times10^{-38})(2.0\times10^{15})(6.54\times10^{13})(2.56\times10^{-18})(0.129)}{(2.654\times10^{-3})(3.42)(3.20\times10^{-22})}=3.8\times10^{-4}.$$

This is 0.038% per pass for a sheet surrounded by silicon. If light arrives from the silicon and vacuum lies behind the sheet, with the thin oxide ignored, the field at the sheet is $2n_r/(n_r+1)$ times the incident field. The absorption rises by the square of this factor, 2.39, to about 0.09%.

## Where the resonance appears

Electrons oscillating along $z$ normally produce a field that stiffens their own motion. Let each electron be in $\varphi_1+a\varphi_2$ with small $a$. The density change is $2N_s\,\mathrm{Re}(a)\,\varphi_1\varphi_2$. By Gauss's law it produces a potential energy $\delta U$ with

$$\langle\varphi_2|\delta U|\varphi_1\rangle=\frac{2e^2N_sS}{\varepsilon}\,\mathrm{Re}\,a,\qquad S=\int_0^\infty\!dz\left(\int_0^z\varphi_1\varphi_2\,dz'\right)^2 .$$

Inserting this in $i\hbar\dot a=E_{21}a+\langle\varphi_2|\delta U|\varphi_1\rangle$ and separating real and imaginary parts gives an oscillator of energy $E_{21}\sqrt{1+\beta}$, with $\beta=2e^2N_sS/(\varepsilon E_{21})$. This is the depolarization shift in the mean-field approximation.

Under normally incident light, valley $v$ is driven in proportion to $\mathbf t_v\cdot\boldsymbol{\mathcal E}$. On (111) the three vectors $\mathbf t_v$ sum to zero. With equal filling, some valleys move charge towards the interface while others move it away, and the net density change vanishes. The depolarization shift then vanishes too. If a single opposite pair held all the electrons, the shift would be 1.2 meV in this example.

## Limits of the model and of the prohibition

**Energy of the line.** A self-consistent Hartree potential lowers the transition energy from 43.1 to 40.0 meV, because the field weakens away from the interface. The velocity ratio stays at 0.508, as it must for any $V(z)$. At the same half width, the peak absorption inside silicon changes only from 0.038% to 0.037%. To first order, the classical image force subtracts 1.6 meV, and an isotropic nonparabolicity of 0.5 eV$^{-1}$ subtracts 0.7 meV. Penetration into the oxide lowers the first level by 3.0 meV but changes the transition energy by no more than about 0.03 meV: it acts nearly as a displaced wall, which shifts all levels of a linear potential alike. The depletion field also falls slowly with depth. For a band bending of 1.1 V it vanishes about 260 nm from the interface, which subtracts a further 0.6 meV. Adding these separate estimates gives about 37 meV. Exchange and correlation are left out, and they are not small: a rough zero-temperature local-density estimate raises the level spacing by about 2 to 4 meV, comparable to the Hartree term and opposite in sign. The 37 meV is therefore uncertain by a few meV.

**Isotropic bands that are not parabolic.** To first order in the nonparabolicity $\alpha$, the kinetic energy is $T-\alpha T^2$ with $T=(\hbar^2k^2+p_z^2)/2m$. Then $v_x=(\hbar k_x/m)(1-2\alpha T)$. Since $h_z=p_z^2/2m+eFz$ has no element between its own eigenstates, $\langle2|p_z^2/2m|1\rangle=-eFz_{21}$, and

$$|\langle2|v_x|1\rangle|=2\alpha\frac{\hbar|k_x|}{m}\,eF|z_{21}| .$$

For the example's field, take $\alpha=0.5$ eV$^{-1}$, $m=m_z$ and the thermal wavevector defined by $\hbar^2k_x^2/m=k_BT$ at 77 K. This formula then gives 2.0% of the tilted-valley amplitude. The full dispersion $E(1+\alpha E)=T$, diagonalized numerically, gives 1.9%. In absorption the ratio is the square, about 0.04% of the strength of a valley whose tilt lies along the field, or 0.07% of the valley average on (111). A mass $m(z)$ that differs between well and barrier acts similarly, through $\hbar k_x\langle2|1/m(z)|1\rangle$.

**Field variation across the layer.** A phase $e^{iqz}$ across the layer gives an amplitude $(\hbar k_x/m)\,qz_{21}$, here 0.15% of the tilted one. Both this and the nonparabolic term need $k_x\ne0$.

**Comparison with real layers.** Silicon inversion layers commonly hold between about $10^{11}$ and $10^{13}$ electrons per cm$^2$, so the example lies near the low end. That choice keeps the triangular well reasonable. At higher density the electrons' own charge dominates the field, and the self-consistent Hartree potential, which changes the transition energy by 7% here, must replace the linear one from the start. Strain or misorientation can fill the valleys unequally. The absorption then depends on polarization. If the valleys keep equal transition energies, part of the strength can move to a second line, which carries the full depolarization shift of 1.2 meV (3%) found for a single pair. With the half width chosen here the two lines would not be resolved. The half width is a chosen value, and the peak absorption varies inversely with it. The oxide field of 0.35 MV/cm is far below breakdown, which for good thermal oxide is roughly 10 MV/cm.

## What to do about it

For electrons in a nearly isotropic valley, as in GaAs wells, and for silicon on (001), the light needs a field component along $z$. An oblique facet or a grating provides it.

If normal incidence is required, choose an orientation that tilts the occupied valleys. Dividing the formula for $|t|$ through by $\sin\theta\cos\theta$ gives the denominator $m_l\tan\theta+m_t\cot\theta$, which is smallest when its two terms are equal. The largest ratio is therefore $(m_l-m_t)/(2\sqrt{m_lm_t})=0.87$, at $\tan\theta=\sqrt{m_t/m_l}$, or about $24^\circ$. The absorption need not peak at that angle, because $m_z$ also varies with it.

A small miscut from (001) already has an effect. For the [001] pair at $\theta=4^\circ$, the formula gives $|t|=0.26$ and $|t|^2=0.07$ for light polarized along the tilt. This treats the surface as a smooth plane and ignores atomic steps. Both valleys of the pair have the same $\mathbf t$, so the depolarization shift does not cancel.

Germanium follows the same formula with its own masses and valley axes along $\langle111\rangle$. Its valleys are tilted on (001). On (111) one of them is aligned with $z$; its $m_z=m_l$ is the heaviest, so it lies lowest and is silent.

On Si(111) the signal is weak, and modulating the electron density with a gate helps to separate it from a constant background. The gate must be thin and resistive, because a good conductor close behind the layer suppresses the in-plane field. A gate of 10 Ω per square on an oxide thinner than about 50 nm would reduce the absorption to about 1% of its value with vacuum behind the sheet; on 100 nm of oxide the fraction is about 2%. Part of the background follows the density as well: a Drude estimate with relaxation rate $\Gamma/\hbar$ puts free-carrier absorption at 4% of the intersubband peak. Cooling matters too. At 300 K the triangular-well levels would hold 21% of the electrons above the first subband. The numerical output below lists the main computed values.

## Calculated quantities

```
Silicon masses m_l, m_t (rough): 0.916, 0.19 m_e
Surface (001), valley [100]: |t| = 0.0000, m_z = 0.1900 m_e
Surface (001), valley [010]: |t| = 0.0000, m_z = 0.1900 m_e
Surface (001), valley [001]: |t| = 0.0000, m_z = 0.9160 m_e
Surface (110), valley [100]: |t| = 0.6564, m_z = 0.3147 m_e
Surface (110), valley [010]: |t| = 0.6564, m_z = 0.3147 m_e
Surface (110), valley [001]: |t| = 0.0000, m_z = 0.1900 m_e
Surface (111), valley [100]: |t| = 0.5078, m_z = 0.2582 m_e
Surface (111), valley [010]: |t| = 0.5078, m_z = 0.2582 m_e
Surface (111), valley [001]: |t| = 0.5078, m_z = 0.2582 m_e
Si(111), |t|^2 for one valley, E along t: 0.2578
Si(111), valley-averaged |t|^2/2: 0.1289
Electron sheet density: 2.00e+11 cm^-2
Depletion sheet density: 5.50e+11 cm^-2
Temperature: 77 K; chosen half width: 2.0 meV
Relative permittivity Si, oxide: 11.7, 3.9; index Si: 3.42
Mean confining field: 0.1005 MV/cm
Airy length: 2.448 nm
Levels E1, E2: 57.55, 100.62 meV
Transition energy E21: 43.07 meV
Vacuum wavelength: 28.79 um
Normal dipole length z21: 1.599 nm
In-plane dipole length |t| z21: 0.812 nm
Same from overlap of neighbouring k: 0.812 nm
|<2|v_x|1>| tilted, diagonalized: 5.313e+04 m/s
|<2|v_x|1>| isotropic, diagonalized: 5.1e-12 m/s
|v_x/v_z| in the Hartree potential: 0.5078
Driving field amplitude in time run: 2.652 kV/cm
Upper population after 50 cycles, tilted: 0.4997
Upper population after 100 cycles, tilted: 0.9995
Upper population after 100 cycles, isotropic: 3.6e-29
Peak absorbed fraction, sheet inside silicon: 0.0380 %
Same from time-integrated coherence: 0.0379 %
Factor if vacuum lies behind the sheet: 2.39
E21 with Hartree bending: 40.02 meV
E21 change, image force: -1.59 meV
Common level shift, oxide penetration: -3.02 meV
E21 change, oxide penetration: 0.026 meV
E21 change, nonparabolicity 0.5 /eV: -0.66 meV
Depolarization shift if one valley pair is filled: 1.22 meV
Isotropic nonparabolic / tilted amplitude, thermal k: 1.90e-02
Isotropic retardation / tilted amplitude, thermal k: 1.51e-03
Second-subband occupation at 77 K: 0.151 %
Occupation above first subband at 300 K: 20.6 %
Density / (density of states x kT), 77 K: 0.0336
Free-carrier / intersubband peak absorption: 0.039
Oxide field: 0.348 MV/cm
```
